# Long-time diffusion of nondegenerate carriers in a cosine potential: verification in Python

```python
"""Long-time diffusivity of nondegenerate carriers in U(x) = A cos(q x).

Result under test: D_eff = D / I0(a)^2, with a = A/kT, D the uniform microscopic
diffusivity and I0 the modified Bessel function. Period L = 2 pi/q.
Lattice calculations use L = 1, D = 1, kT = 1. The kinetic calculation uses
s = q * v_th * tau, the mean free path times q, with v_th = sqrt(kT/m).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.special import iv

TWO_PI = 2 * np.pi


def cosine(amplitude):
    return lambda x: amplitude * np.cos(TWO_PI * x)


def uniform(x):
    return np.ones_like(x)


def hop_rates(potential, diffusivity, sites, tilt=0.0):
    """Rates i -> i+1 and i+1 -> i on a ring; tilt = energy drop per period."""
    i = np.arange(sites)
    rise = potential((i + 1) / sites) - potential(i / sites) - tilt / sites
    prefactor = diffusivity((i + 0.5) / sites) * sites**2
    return prefactor * np.exp(-rise / 2), prefactor * np.exp(rise / 2)


def bloch_diffusivity(potential, sites=200, diffusivity=uniform, phase=0.05):
    """Diffusivity from the slowest decay rate at a small wave number."""
    forward, backward = hop_rates(potential, diffusivity, sites)
    matrix = np.diag(-(forward + np.roll(backward, 1))).astype(complex)
    i = np.arange(sites)
    j = (i + 1) % sites
    link = np.sqrt(forward * backward) * np.exp(1j * phase / sites)
    matrix[i, j] += link
    matrix[j, i] += link.conj()
    return -np.linalg.eigvalsh(matrix)[-1] / phase**2


def tilted_ring_mobility(potential, tilt=0.02, sites=200):
    """Stationary velocity divided by the small mean force."""
    forward, backward = hop_rates(potential, uniform, sites, tilt)
    matrix = np.diag(-(forward + np.roll(backward, 1)))
    i = np.arange(sites)
    j = (i + 1) % sites
    matrix[j, i] += forward
    matrix[i, j] += backward
    matrix[-1, :] = 1.0
    rhs = np.zeros(sites)
    rhs[-1] = 1.0
    p = np.linalg.solve(matrix, rhs)
    current = p * forward - np.roll(p, -1) * backward
    return current.sum() / sites / tilt


def period_average_diffusivity(potential, diffusivity=uniform):
    x = np.arange(400) / 400
    u = potential(x)
    return 1 / (np.mean(np.exp(-u)) * np.mean(np.exp(u) / diffusivity(x)))


def kinetic_ratio(a, s, model, hermite=40, modes=12):
    """D_eff/D from the linearized kinetic equation, Hermite x Fourier basis."""
    k = np.arange(-modes, modes + 1)
    size = len(k)
    gradient = np.diag(1j * k)
    sine = (np.eye(size, k=-1) - np.eye(size, k=1)) / 2j
    raise_n = np.diag(np.sqrt(np.arange(1, hermite)), 1)
    order = np.arange(hermite)
    damping = order if model == "FP" else np.minimum(order, 1)
    matrix = s * (np.kron(raise_n, gradient)
                  + np.kron(raise_n.T, gradient - a * sine))
    matrix = matrix + np.kron(np.diag(damping), np.eye(size))
    matrix[modes, modes] += 1.0      # no change of the total carrier number
    rhs = np.zeros(hermite * size, dtype=complex)
    rhs[size:2 * size] = s * (-1.0)**k * iv(np.abs(k), a) / iv(0, a)
    return np.linalg.solve(matrix, rhs)[size + modes].real / s


# ---------------- example parameters (rough typical values) ----------------
T = 300.0
period = 500e-9
amplitude_eV = 0.050
mobility = 500e-4
mass = 0.26 * const.m_e
light_mass = 0.19 * const.m_e
film = 10e-9
oxide = 100e-9
oxide_permittivity = 3.9
sheet_density = 1e11            # m^-2

kT = const.k * T
q = TWO_PI / period
a = amplitude_eV * const.e / kT
D = mobility * kT / const.e
ratio = 1 / iv(0, a)**2
I1_over_I0 = iv(1, a) / iv(0, a)
time_unit = period**2 / D

# ---------------- lattice tests of the main result ----------------
for strength in (0.5, a, 4.0):
    lattice = bloch_diffusivity(cosine(strength))
    assert abs(lattice * iv(0, strength)**2 - 1) < 1e-3
assert abs(bloch_diffusivity(cosine(0.2)) - (1 - 0.2**2 / 2)) < 5e-4
high = 5.0
hopping = TWO_PI * high * np.exp(-2 * high)
high_ratio = bloch_diffusivity(cosine(high)) / hopping
assert abs(high_ratio - (1 - 1 / (4 * high))) < 0.01
coarse = bloch_diffusivity(cosine(a), sites=10, phase=0.01)
coarse_law = 1 / (iv(0, a) * iv(0, a * np.cos(np.pi / 10)))
assert abs(coarse / coarse_law - 1) < 1e-4
tilted = tilted_ring_mobility(cosine(a))
assert abs(tilted / ratio - 1) < 1e-3


def modulated(x):
    return 1 + 0.1 * np.cos(TWO_PI * x)


with_modulation = period_average_diffusivity(cosine(a), modulated)
assert abs(bloch_diffusivity(cosine(a), diffusivity=modulated)
           / with_modulation - 1) < 1e-3

# ---------------- time evolution of a released packet ----------------
n, cells = 48, 12
x = np.arange(-n * cells, n * cells + 1) / n
u = cosine(a)(x)
forward = n**2 * np.exp((u[:-1] - u[1:]) / 2)
backward = n**2 * np.exp((u[1:] - u[:-1]) / 2)
diagonal = np.zeros(len(x))
diagonal[:-1] -= forward
diagonal[1:] -= backward
rates, vectors = eigh_tridiagonal(diagonal, n**2 * np.ones(len(x) - 1))


def evolve(start, t):
    """Probability and its time derivative at time t after release."""
    site = n * cells + int(round(start * n))
    weights = vectors[site] * np.exp(u[site] / 2) * np.exp(rates * t)
    scale = np.exp(-u / 2)
    return scale * (vectors @ weights), scale * (vectors @ (rates * weights))


def spreading_rate(start, t):
    p, dp = evolve(start, t)
    return 0.5 * (dp @ x**2 - 2 * (p @ x) * (dp @ x))


def harmonic_coordinate(position):
    total = np.array(position, dtype=float)
    for m in range(1, 30):
        total = total + (iv(m, a) * np.sin(m * TWO_PI * position)
                         / (m * np.pi * iv(0, a)))
    return total


times_ps = (1, 10, 50, 500)
spreading = [spreading_rate(0.5, t * 1e-12 / time_unit) for t in times_ps]
lattice_law = 1 / (iv(0, a) * iv(0, a * np.cos(np.pi / n)))
assert abs(spreading[-1] / lattice_law - 1) < 1e-5
assert abs(spreading[-1] / ratio - 1) < 5e-3

release = 0.125
g = harmonic_coordinate(x)
g_release = float(harmonic_coordinate(release))
p_early, dp_early = evolve(release, 10e-12 / time_unit)
p_late, _ = evolve(release, 500e-12 / time_unit)
final_mean = p_late @ x
# Tolerances below allow for the finite lattice spacing, second order in 1/n.
assert abs(p_early @ g - g_release) < 3e-3
assert abs(final_mean - g_release) < 3e-3
g_slope = np.exp(u) / iv(0, a)
growth = 0.5 * (dp_early @ g**2)
assert abs(growth / (p_early @ g_slope**2) - 1) < 0.03

# ---------------- kinetic equation: start of the ballistic crossover -------
for model, second_rate in (("BGK", 1), ("FP", 2)):
    small = 0.01
    measured = kinetic_ratio(a, small, model) / ratio - 1
    predicted = -(2 / second_rate) * small**2 * a * I1_over_I0
    assert abs(measured / predicted - 1) < 0.02
tau = mobility * mass / const.e
free_path = np.sqrt(kT / mass) * tau
s = q * free_path
bgk = {f: kinetic_ratio(a, f * s, "BGK") for f in (1, 2, 4)}
finer = kinetic_ratio(a, 4 * s, "BGK", hermite=60)
kinetic_shift = abs(finer / bgk[4] - 1)
assert kinetic_shift < 2e-3
fokker = kinetic_ratio(a, s, "FP")
light = kinetic_ratio(a, s * np.sqrt(mass / light_mass), "BGK")

# ---------------- other neglected effects ----------------


def second_harmonic(x):
    return a * (np.cos(TWO_PI * x) + 0.05 * np.cos(2 * TWO_PI * x))


depth = (np.arange(40) + 0.5) / 40 * film
profile = np.exp(-q * depth)
profile /= profile.mean()


def film_free_energy(x):
    energy = a * np.outer(profile, np.cos(TWO_PI * x))
    return -np.log(np.mean(np.exp(-energy), axis=0))


harmonic_change = period_average_diffusivity(second_harmonic) / ratio - 1
film_change = period_average_diffusivity(film_free_energy) / ratio - 1
well_density = sheet_density * np.exp(a) / iv(0, a)
capacitance = oxide_permittivity * const.epsilon_0 / oxide
self_charge = const.e**2 * well_density / (capacitance * kT)
states = 2 * light_mass * kT / (np.pi * const.hbar**2)
quantum = (const.hbar * q)**2 * a / (mass * kT)
hot_ratio = 1 / iv(0, amplitude_eV * const.e / (const.k * 350.0))**2

# ---------------- printed results ----------------
print(f"Temperature: {T:.0f} K; kT = {kT / const.e * 1e3:.3f} meV")
print(f"Period: {period * 1e9:.0f} nm; amplitude A: {amplitude_eV * 1e3:.0f} meV")
print(f"Barrier 2A: {2 * amplitude_eV * 1e3:.0f} meV; a = A/kT = {a:.4f}")
print(f"Largest built-in field: {amplitude_eV * q / 1e5:.2f} kV/cm")
print(f"I0(a) = {iv(0, a):.4f}; I1(a)/I0(a) = {I1_over_I0:.4f}")
print(f"Bare mobility: {mobility * 1e4:.0f} cm2/Vs")
print(f"Bare diffusivity D: {D * 1e4:.3f} cm2/s")
print(f"D_eff/D = 1/I0(a)^2 = {ratio:.5f}")
print(f"Effective diffusivity: {D * ratio * 1e4:.3f} cm2/s")
print(f"Effective mobility: {mobility * ratio * 1e4:.1f} cm2/Vs")
print(f"Diffusion time L^2/D: {time_unit * 1e12:.1f} ps")
for sites in (10, 50, 200):
    value = bloch_diffusivity(cosine(a), sites=sites, phase=0.01)
    print(f"Lattice D_eff/D, {sites} sites per period: {value:.5f}")
print(f"Tilted ring mobility ratio (200 sites): {tilted:.5f}")
for t, value in zip(times_ps, spreading):
    print(f"Drift-diffusion half variance slope / D, well start, {t} ps: {value:.4f}")
print(f"Same at late times, lattice law for {n} sites: {lattice_law:.4f}")
print(f"Release point from barrier top: {release * period * 1e9:.1f} nm")
print(f"Final mean position, lattice: {final_mean * period * 1e9:.1f} nm")
print(f"Final mean position, g(x0): {g_release * period * 1e9:.1f} nm")
print(f"a = 5: lattice D_eff / (D 2 pi a exp(-2a)) = {high_ratio:.4f}")
print(f"Conductivity mass: {mass / const.m_e:.2f} m_e; tau: {tau * 1e15:.1f} fs")
print(f"Mean free path v_th tau: {free_path * 1e9:.2f} nm; s = {s:.4f}")
for f, value in bgk.items():
    print(f"Relaxation-time D_eff/D, period {period / f * 1e9:.0f} nm: {value:.5f}")
print(f"Basis shift at the shortest period: {kinetic_shift * 100:.1e} %")
print(f"Inertia change, relaxation time: {(bgk[1] / ratio - 1) * 100:.2f} %")
print(f"Inertia change, Fokker-Planck: {(fokker / ratio - 1) * 100:.2f} %")
print(f"Inertia change, mass {light_mass / const.m_e:.2f} m_e, same tau: "
      f"{(light / ratio - 1) * 100:.2f} %")
print("Change if D is 10 % higher at tops, 10 % lower in wells: "
      f"{(with_modulation / ratio - 1) * 100:.2f} %")
print(f"Change from a 5 % in-phase second harmonic: {harmonic_change * 100:.3f} %")
print(f"Film: {film * 1e9:.0f} nm; change from decay across it (classical, no subbands): "
      f"{film_change * 100:.3f} %")
print(f"Oxide: {oxide * 1e9:.0f} nm, relative permittivity {oxide_permittivity}")
print(f"Mean sheet density: {sheet_density * 1e-4:.1e} cm^-2")
print(f"Well-bottom sheet density: {well_density * 1e-4:.2e} cm^-2")
print(f"Self-charge energy / kT at well bottom, parallel-plate upper estimate: {self_charge * 100:.2f} %")
print(f"Well density / thermal density of states: {well_density / states:.1e}")
print(f"Quantum parameter for motion along x, (hbar omega/kT)^2: {quantum:.1e}")
print(f"D_eff/D at 350 K, same A: {hot_ratio:.4f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Temperature: 300 K; kT = 25.852 meV
Period: 500 nm; amplitude A: 50 meV
Barrier 2A: 100 meV; a = A/kT = 1.9341
Largest built-in field: 6.28 kV/cm
I0(a) = 2.1779; I1(a)/I0(a) = 0.6866
Bare mobility: 500 cm2/Vs
Bare diffusivity D: 12.926 cm2/s
D_eff/D = 1/I0(a)^2 = 0.21082
Effective diffusivity: 2.725 cm2/s
Effective mobility: 105.4 cm2/Vs
Diffusion time L^2/D: 193.4 ps
Lattice D_eff/D, 10 sites per period: 0.22480
Lattice D_eff/D, 50 sites per period: 0.21138
Lattice D_eff/D, 200 sites per period: 0.21086
Tilted ring mobility ratio (200 sites): 0.21086
Drift-diffusion half variance slope / D, well start, 1 ps: 0.5133
Drift-diffusion half variance slope / D, well start, 10 ps: 0.1664
Drift-diffusion half variance slope / D, well start, 50 ps: 0.2114
Drift-diffusion half variance slope / D, well start, 500 ps: 0.2114
Same at late times, lattice law for 48 sites: 0.2114
Release point from barrier top: 62.5 nm
Final mean position, lattice: 166.0 nm
Final mean position, g(x0): 166.0 nm
a = 5: lattice D_eff / (D 2 pi a exp(-2a)) = 0.9452
Conductivity mass: 0.26 m_e; tau: 73.9 fs
Mean free path v_th tau: 9.77 nm; s = 0.1228
Relaxation-time D_eff/D, period 500 nm: 0.20341
Relaxation-time D_eff/D, period 250 nm: 0.18799
Relaxation-time D_eff/D, period 125 nm: 0.15980
Basis shift at the shortest period: 3.2e-02 %
Inertia change, relaxation time: -3.52 %
Inertia change, Fokker-Planck: -1.93 %
Inertia change, mass 0.19 m_e, same tau: -4.63 %
Change if D is 10 % higher at tops, 10 % lower in wells: 6.69 %
Change from a 5 % in-phase second harmonic: -0.397 %
Film: 10 nm; change from decay across it (classical, no subbands): -0.000 %
Oxide: 100 nm, relative permittivity 3.9
Mean sheet density: 1.0e+07 cm^-2
Well-bottom sheet density: 3.18e+07 cm^-2
Self-charge energy / kT at well bottom, parallel-plate upper estimate: 0.57 %
Well density / thermal density of states: 7.7e-06
Quantum parameter for motion along x, (hbar omega/kT)^2: 3.5e-03
D_eff/D at 350 K, same A: 0.3037
ALL CHECKS PASSED
```
